# When a density evolution fixes the initial state, and when not: verification in Python

```python
"""
Result under test (Hartree atomic units).
One electron in all of space, in a state that decays at infinity: if the
density n is positive everywhere, n and dn/dt at one time fix the wavefunction
up to a constant phase. On a ring or in a periodic cell this can fail.
For phi and exp(i alpha) phi,
  integral arctan(alpha) (difference of dn/dt)
      = integral n |grad alpha|^2 / (1 + alpha^2).
With a vortex node the claim fails: (x + i y) and (x - i y) Gaussian states
share one density evolution in a radial potential.
Two fermions: three different initial states share the density n0(x/b)/b,
  A: singlet, one electron in each of the oscillator orbitals phi0 and phi1
  B: singlet, both electrons in chi = sqrt(n0/2)
  C: triplet, one electron in each of phi0 and phi1
A and C move in omega^2 x^2/2; B moves in omega^2 x^2/2 + g(x/b)/b^2.
b(t) is the width factor of the cloud, with b(0) = 1.
"""
import numpy as np
from scipy.fft import fftn, ifftn
from scipy.interpolate import CubicSpline


def strang_step(psi, potential, k_squared, dt):
    """One split-operator step for H = k^2/2 + potential."""
    half = np.exp(-0.5j * dt * potential)
    return half * ifftn(np.exp(-0.5j * dt * k_squared) * fftn(half * psi))


def make_grid(length, points):
    dx = length / points
    x = -length / 2 + dx * np.arange(points)
    k = 2 * np.pi * np.fft.fftfreq(points, dx)
    return x, dx, k


def density_rate(psi, potential, k_squared, dt=1e-3):
    """dn/dt by central difference of propagated densities."""
    later = strang_step(psi, potential, k_squared, dt)
    earlier = strang_step(psi, potential, k_squared, -dt)
    return (abs(later)**2 - abs(earlier)**2) / (2 * dt)


# ---- One electron in 1D: recover the phase from n and dn/dt only ----
x, dx, k = make_grid(32.0, 1024)
amplitude = np.exp(-x**2 / 2) * (1 + 0.5 * np.tanh(x))
amplitude /= np.sqrt(np.sum(amplitude**2) * dx)
true_phase = 0.8 * np.sin(x) + 0.3 * x
packet = amplitude * np.exp(1j * true_phase)
n = abs(packet)**2
rate = density_rate(packet, x**2 / 2 + 0.05 * x**4, k**2)
rate_integral = CubicSpline(x, rate).antiderivative()
current = -rate_integral(x)
# The far tails carry no weight and only rounding noise in current/n.
slope = np.where(n > 1e-7, current / n, 0.0)
phase_integral = CubicSpline(x, slope).antiderivative()
found_phase = phase_integral(x) - phase_integral(0.0)
rebuilt = np.sqrt(n) * np.exp(1j * found_phase)
overlap_1d = abs(np.sum(rebuilt.conj() * packet) * dx)
central = abs(x) <= 2
phase_error = np.max(abs(found_phase - true_phase)[central])
assert phase_error < 1e-4
assert overlap_1d > 1 - 1e-6
print("One electron, 1D: phase recovered from density data")
for point in (-2.0, -1.0, 1.0, 2.0):
    i = np.argmin(abs(x - point))
    print(f"x={point:4.1f} bohr: true {true_phase[i]:.5f} rad,"
          f" recovered {found_phase[i]:.5f} rad")
print(f"largest phase error for |x|<=2 bohr: {phase_error:.1e} rad")
print(f"1 - |overlap| of recovered and true state: {1-overlap_1d:.1e}")

# ---- One electron in 2D: a phase change must alter dn/dt ----
x, dx, k = make_grid(16.0, 64)
X, Y = np.meshgrid(x, x, indexing="ij")
K2 = k[:, None]**2 + k[None, :]**2
R2 = X**2 + Y**2
phi = np.exp(-R2 / 2) * (1 + 0.3 * np.tanh(X)) * np.exp(0.4j * np.sin(Y))
phi /= np.sqrt(np.sum(abs(phi)**2) * dx**2)
alpha = 0.7 * X + 0.3 * Y**2
alpha_gradient_squared = 0.7**2 + (0.6 * Y)**2
rate_1 = density_rate(phi, R2 / 2, K2)
other_potential = R2 / 2 + 0.5 * np.cos(X) + 0.1 * X * Y
rate_2 = density_rate(phi * np.exp(1j * alpha), other_potential, K2)
left = np.sum(np.arctan(alpha) * (rate_2 - rate_1)) * dx**2
right = np.sum(abs(phi)**2 * alpha_gradient_squared
               / (1 + alpha**2)) * dx**2
assert abs(left - right) < 1e-4 * right
print("One electron, 2D: weighted change of dn/dt for a changed phase")
print(f"from propagated densities: {left:.6f} hartree")
print(f"from the phase gradient:   {right:.6f} hartree")


# ---- Vortex states: the positivity condition cannot be dropped ----
def radial_potential(px, py):
    return (px**2 + py**2) / 8 + 0.3 * np.exp(-px**2 - py**2)


def anisotropic_potential(px, py):
    return px**2 / 8 + py**2 / 2


def vortex_comparison(length, points, potential, duration=2.0, steps=200):
    """Initial |overlap| and final grid sum of |n+ - n-| in a periodic box."""
    q, dq, kq = make_grid(length, points)
    QX, QY = np.meshgrid(q, q, indexing="ij")
    k_squared = kq[:, None]**2 + kq[None, :]**2
    plus = (QX + 1j * QY) * np.exp(-(QX**2 + QY**2) / 2) / np.sqrt(np.pi)
    minus = plus.conj()
    overlap = abs(np.sum(plus.conj() * minus) * dq**2)
    v = potential(QX, QY)
    for _ in range(steps):
        plus = strang_step(plus, v, k_squared, duration / steps)
        minus = strang_step(minus, v, k_squared, duration / steps)
    return overlap, np.sum(abs(abs(plus)**2 - abs(minus)**2)) * dq**2


# The square box is not radially symmetric, so the wave must not reach its
# edges; the smaller box shows the size of this artefact.
_, small_box_distance = vortex_comparison(16.0, 64, radial_potential)
vortex_overlap, radial_distance = vortex_comparison(
    32.0, 128, radial_potential)
_, skew_distance = vortex_comparison(32.0, 128, anisotropic_potential)
print("Vortex states x+iy and x-iy, after 2 atomic time units")
print(f"|overlap| of the initial states: {vortex_overlap:.1e}")
print(f"integral |n+ - n-|, radial potential: {radial_distance:.1e}"
      f" (box 32 bohr), {small_box_distance:.1e} (box 16 bohr)")
print(f"coarse grid sum |n+ - n-|, anisotropic potential: {skew_distance:.4f}")
assert vortex_overlap < 1e-10
assert radial_distance < 1e-9
assert skew_distance > 0.01


# ---- Two fermions: states and potentials ----
def phi0(s):
    return np.pi**-0.25 * np.exp(-s**2 / 2)


def phi1(s):
    return np.sqrt(2) * s * phi0(s)


def chi(s):
    return np.sqrt((phi0(s)**2 + phi1(s)**2) / 2)


def g(s):
    return 1 / (1 + 2 * s**2) + 1 / (1 + 2 * s**2)**2


def state_A(s1, s2):
    return (phi0(s1) * phi1(s2) + phi1(s1) * phi0(s2)) / np.sqrt(2)


def state_B(s1, s2):
    return chi(s1) * chi(s2)


def state_C(s1, s2):
    return (phi0(s1) * phi1(s2) - phi1(s1) * phi0(s2)) / np.sqrt(2)


# Diagonalize the static potential of B in a sinc basis.
spacing = 0.1
s = spacing * np.arange(-100, 101)
difference = np.subtract.outer(np.arange(s.size), np.arange(s.size))
safe = np.where(difference == 0, 1, difference)
kinetic = np.where(difference == 0, np.pi**2 / 3,
                   2.0 * (-1.0)**abs(difference) / safe**2)
kinetic /= 2 * spacing**2
levels, vectors = np.linalg.eigh(kinetic + np.diag(s**2 / 2 + g(s)))
ground_density = 2 * vectors[:, 0]**2 / spacing
static_error = np.max(abs(ground_density - phi0(s)**2 - phi1(s)**2))
assert abs(levels[0] - 1.5) < 1e-6
assert static_error < 1e-5
print("Two fermions: static potential of B, x^2/2 + g(x)")
print(f"g(0) = {g(0.0):.4f} hartree, g(1 bohr) = {g(1.0):.4f} hartree")
print(f"lowest orbital energy: {levels[0]:.6f} hartree")
print(f"largest density error against A: {static_error:.1e} 1/bohr")

# Probability of finding both electrons on the same side of the origin.
nodes, weights = np.polynomial.legendre.leggauss(60)
nodes, weights = 4 * (nodes + 1), 4 * weights
S1, S2 = np.meshgrid(nodes, nodes, indexing="ij")
W = np.outer(weights, weights)
expected_same = {"A": 0.5 + 1 / np.pi, "B": 0.5, "C": 0.5 - 1 / np.pi}
functions = {"A": state_A, "B": state_B, "C": state_C}
for name, function in functions.items():
    same_side = sum(np.sum(W * function(sign * S1, sign * S2)**2)
                    for sign in (1, -1))
    assert abs(same_side - expected_same[name]) < 1e-8
    print(f"state {name}: same-side probability {same_side:.6f}")

# ---- Propagate the full two-particle wavefunctions ----
omega = 0.5
x, dx, k = make_grid(24.0, 96)
X1, X2 = np.meshgrid(x, x, indexing="ij")
K2 = k[:, None]**2 + k[None, :]**2


def width(t):
    return np.sqrt(np.cos(omega * t)**2 + np.sin(omega * t)**2 / omega**2)


def width_rate(t):
    return (omega * np.sin(omega * t) * np.cos(omega * t)
            * (1 / omega**2 - 1) / width(t))


def two_body_density(psi):
    return 2 * np.sum(abs(psi)**2, axis=1) * dx


psi = {name: f(X1, X2).astype(complex) for name, f in functions.items()}
psi["control"] = psi["B"].copy()  # state B in the potential of A
overlaps = [abs(np.sum(psi[p].conj() * psi[q]) * dx**2)
            for p, q in (("A", "B"), ("A", "C"), ("B", "C"))]
assert max(overlaps) < 1e-10
print(f"largest |overlap| among A, B, C at t=0: {max(overlaps):.1e}")
kinetic_energy = {}
for name in functions:
    weight = abs(fftn(psi[name]))**2
    kinetic_energy[name] = np.sum(weight * K2 / 2) / np.sum(weight)
assert abs(kinetic_energy["A"] - 1) < 1e-6
assert kinetic_energy["B"] < kinetic_energy["A"] - 0.01
print(f"kinetic energy at t=0: A {kinetic_energy['A']:.5f},"
      f" B {kinetic_energy['B']:.5f} hartree")

steps = 800
dt = np.pi / steps
trap = omega**2 * x**2 / 2
trap_pair = trap[:, None] + trap[None, :]
origin = np.argmin(abs(x))
print(f"Trap frequency after t=0: {omega} hartree (before: 1)")
for step in range(1, steps + 1):
    b_mid = width((step - 0.5) * dt)
    v_B = trap + g(x / b_mid) / b_mid**2
    v_B_pair = v_B[:, None] + v_B[None, :]
    for name in psi:
        potential = v_B_pair if name == "B" else trap_pair
        psi[name] = strang_step(psi[name], potential, K2, dt)
    if step % 200 == 0:
        t = step * dt
        b = width(t)
        formula_density = (phi0(x / b)**2 + phi1(x / b)**2) / b
        densities = {name: two_body_density(p) for name, p in psi.items()}
        distance = {name: np.sum(abs(d - formula_density)) * dx
                    for name, d in densities.items()}
        chirp = np.exp(0.5j * width_rate(t) / b * (X1**2 + X2**2))
        for name, function in functions.items():
            scaled = function(X1 / b, X2 / b) / b * chirp
            fidelity = abs(np.sum(scaled.conj() * psi[name]) * dx**2)
            assert fidelity > 1 - 1e-5
            assert distance[name] < 2e-4
        assert distance["control"] > 0.01
        at_zero = [densities[name][origin] for name in functions]
        worst = max(distance[name] for name in functions)
        print(f"t={t:.4f} a.u., b={b:.5f}, b^-2 g(0)={g(0.0)/b**2:.4f} Ha")
        print("  n(0,t) for A, B, C: "
              + ", ".join(f"{value:.5f}" for value in at_zero) + " 1/bohr")
        print(f"  largest coarse grid sum |n - n0(x/b)/b|: {worst:.1e};"
              f" B in trap of A: {distance['control']:.4f}")

print("tests ok")
```

It prints:

```
One electron, 1D: phase recovered from density data
x=-2.0 bohr: true -1.32744 rad, recovered -1.32744 rad
x=-1.0 bohr: true -0.97318 rad, recovered -0.97318 rad
x= 1.0 bohr: true 0.97318 rad, recovered 0.97318 rad
x= 2.0 bohr: true 1.32744 rad, recovered 1.32744 rad
largest phase error for |x|<=2 bohr: 2.7e-06 rad
1 - |overlap| of recovered and true state: 1.4e-11
One electron, 2D: weighted change of dn/dt for a changed phase
from propagated densities: 0.518164 hartree
from the phase gradient:   0.518164 hartree
Vortex states x+iy and x-iy, after 2 atomic time units
|overlap| of the initial states: 1.4e-17
integral |n+ - n-|, radial potential: 6.5e-14 (box 32 bohr), 1.2e-05 (box 16 bohr)
coarse grid sum |n+ - n-|, anisotropic potential: 0.8466
Two fermions: static potential of B, x^2/2 + g(x)
g(0) = 2.0000 hartree, g(1 bohr) = 0.4444 hartree
lowest orbital energy: 1.500000 hartree
largest density error against A: 5.1e-13 1/bohr
state A: same-side probability 0.818310
state B: same-side probability 0.500000
state C: same-side probability 0.181690
largest |overlap| among A, B, C at t=0: 5.6e-17
kinetic energy at t=0: A 1.00000, B 0.34432 hartree
Trap frequency after t=0: 0.5 hartree (before: 1)
t=0.7854 a.u., b=1.19972, b^-2 g(0)=1.3895 Ha
  n(0,t) for A, B, C: 0.47027, 0.47027, 0.47027 1/bohr
  largest coarse grid sum |n - n0(x/b)/b|: 6.7e-06; B in trap of A: 0.7498
t=1.5708 a.u., b=1.58114, b^-2 g(0)=0.8000 Ha
  n(0,t) for A, B, C: 0.35682, 0.35683, 0.35682 1/bohr
  largest coarse grid sum |n - n0(x/b)/b|: 1.8e-06; B in trap of A: 1.2662
t=2.3562 a.u., b=1.88697, b^-2 g(0)=0.5617 Ha
  n(0,t) for A, B, C: 0.29899, 0.29899, 0.29899 1/bohr
  largest coarse grid sum |n - n0(x/b)/b|: 2.4e-06; B in trap of A: 1.4382
t=3.1416 a.u., b=2.00000, b^-2 g(0)=0.5000 Ha
  n(0,t) for A, B, C: 0.28209, 0.28209, 0.28209 1/bohr
  largest coarse grid sum |n - n0(x/b)/b|: 1.4e-06; B in trap of A: 1.4889
tests ok
```
